Lattice Mismatch from Cation-Only and Two-Sublattice Interdiffusion at InGaAs/InP

**Problem**

A thick layer of Ga(x₀)In(1−x₀)As fills z < 0 and InP fills z > 0. The composition x₀ is chosen so that the two crystals have the same lattice constant at room temperature. The couple is then annealed. Compare the lattice mismatch created near the interface in two cases:

(a) only the group-III atoms, Ga and In, interdiffuse, while As and P stay in place;

(b) both sublattices interdiffuse, equally fast.

Let x be the Ga fraction of the cation sites and y the As fraction of the anion sites. Use Vegard interpolation between the four binary compounds. Define the mismatch relative to InP by

f = (a − a_InP)/a_InP,

where a is the stress-free lattice constant of the local alloy. A positive f means that the alloy would be compressed if it were held to InP in the plane. With this definition f is a property of composition, whether or not the crystal has relaxed.

**A tempting solution**

Both starting materials have the lattice constant a_InP, and interdiffusion mixes them. If a fraction g of the mixture at some depth comes from the InGaAs, Vegard's law gives

a = g a_InGaAs + (1−g) a_InP = g a_InP + (1−g) a_InP = a_InP.

The match therefore survives in case (b). In case (a) fewer atoms move, so the disturbance should be no larger. Neither anneal generates mismatch.

**Where it fails**

Picture each alloy as a point (x, y) in a square whose corners are the four binaries. The starting materials are the points (x₀, 1) and (0, 0). The argument interpolates along the straight line joining them, and this contains two errors.

The first concerns case (a). If the anions are fixed, y equals 1 on one side and 0 on the other at all times. The composition moves along two edges of the square and leaves the joining line. Such a crystal is not a mixture of the two starting materials: Ga has moved without the As that compensated for its effect on the lattice constant.

The second concerns case (b). The composition does follow the joining line, but Vegard's law for two sublattices is linear in x at fixed y and linear in y at fixed x. It also contains a product xy, which makes it curved along a diagonal line.

**The lattice constant**

If the two sublattices are occupied independently, the weight of each binary is the product of its two site fractions:

a = xy a_GaAs + x(1−y) a_GaP + (1−x)y a_InAs + (1−x)(1−y) a_InP.

Multiply out and collect the terms in 1, y, x and xy:

a = a_InP + B y − A x + C xy, (1)

A = a_InP − a_GaP,
B = a_InAs − a_InP,
C = a_GaAs − a_GaP − a_InAs + a_InP.

Rough room-temperature lattice constants are 0.56533 nm for GaAs, 0.54505 nm for GaP, 0.60583 nm for InAs and 0.58697 nm for InP. They give A = 0.04192 nm, B = 0.01886 nm and C = 0.00142 nm. Arsenic expands the lattice, gallium contracts it, and the product term is small.

The initial match requires a = a_InP at y = 1, x = x₀:

B − (A−C)x₀ = 0, so x₀ = B/(A−C) = 0.01886/0.04050 = 0.4657. (2)

**The Ga profile**

Write x = x₀g, so that g starts as 1 in the arsenide and 0 in the phosphide. Let the diffusivities be constants D_A and D_P in the two materials. Let g_A and g_P be the values of g on the two sides of the interface, with g_P = k g_A. The partition coefficient k allows for a preference of Ga for one material. The solutions with the correct initial and distant values are

z < 0: g = 1 − (1−g_A) erfc[|z|/(2√(D_A t))],
z > 0: g = g_P erfc[z/(2√(D_P t))].

Since the derivative of erfc(s) at s = 0 is −2/√π, the fluxes −D ∂g/∂z at the interface are (1−g_A)√(D_A/πt) on the left and g_P√(D_P/πt) on the right. The matched crystals have equal densities of cation sites, so conservation of Ga makes these fluxes equal:

1 − g_A = g_P √(D_P/D_A).

Substituting g_P = k g_A gives

g_A = 1/[1 + k√(D_P/D_A)], g_P = k g_A. (3)

The time has cancelled. The simplest model has D_A = D_P = D and k = 1. Then g_A = g_P = 1/2, and both pieces join into g = ½ erfc(z/ℓ), with ℓ = 2√(Dt).

**Case (a): group III only**

In the arsenide y = 1. Equation (1) and the matching condition (A−C)x₀ = B give

a − a_InP = B − (A−C)x₀g = B(1−g).

In the phosphide y = 0, so

a − a_InP = −A x₀g.

Within each material g falls steadily with z. Both 1−g on the left and g on the right are therefore largest at the interface, where

f_A = B(1−g_A)/a_InP, f_P = −A x₀g_P/a_InP. (4)

For g_A = g_P = 1/2,

f_A = 0.01886/(2 × 0.58697) = +1.607 %,
f_P = −(0.04192 × 0.4657)/(2 × 0.58697) = −1.663 %.

The arsenide has lost Ga and become too large; the phosphide has gained Ga and become too small. The two alloys in contact differ by 3.27 % of a_InP. In this model these interface values appear as soon as diffusion begins, and further annealing widens the mismatched region without raising its peak.

**Case (b): both sublattices equally fast**

Now x = x₀g and y = g, with the same g. Equation (1) becomes

a − a_InP = B g − A x₀g + C x₀g².

From (2), B − A x₀ = −C x₀. Hence

a − a_InP = −C x₀g + C x₀g² = −C x₀ g(1−g). (5)

The linear terms have nearly cancelled, and what remains comes from the product term. Since g(1−g) has its maximum, 1/4, at g = 1/2,

f_extreme = −C x₀/(4a_InP) = −(0.00142 × 0.4657)/(4 × 0.58697) = −0.028 %.

This extreme does not depend on the shape of the profile, provided that both sublattices share it and that it passes continuously through g = 1/2.

The ratio of the largest magnitudes in the two cases is

(A x₀/2)/(C x₀/4) = 2A/C = 59.

The answer to the problem is therefore a mismatch of about 1.6 to 1.7 % of either sign in case (a), and about −0.03 % in case (b). The tempting solution is nearly right for (b) and wrong for (a).

**A worked anneal**

Take D = 10⁻¹⁷ cm²/s for one hour at 973 K. Then Dt = 3.6 × 10⁻¹⁴ cm² = 3.6 nm², and ℓ = 2√3.6 nm = 3.79 nm. At z = −2 nm, g = 0.772. Case (a) gives f = +0.73 % there and case (b) gives −0.020 %. At z = +2 nm, g = 0.228, and the values are −0.76 % and −0.020 %. The mismatch changes sign across the interface in case (a) but is an even function of z in case (b), because g(1−g) is unchanged when g becomes 1−g.

**How equal must the two rates be?**

Let the anions have diffusivity D_V and the cations D_III, each the same in both materials. Put g = g_III and d = g_V − g_III. Equation (1) with x = x₀g and y = g + d gives

a − a_InP = −C x₀g(1−g) + (B + C x₀g)d. (6)

For nearly equal rates, let δ = ln(D_V/D_III). With u = z/(2√(Dt)), we have ∂u/∂ln D = −u/2 and dg/du = −exp(−u²)/√π, so to first order

d = δ u exp(−u²)/(2√π).

Setting the derivative of u exp(−u²) to zero gives u² = 1/2. The largest |d| is therefore

|δ| exp(−1/2)/(2√(2π)) = 0.121|δ|.

In (6), C x₀g is at most about 4 % of B and may be dropped here. The added mismatch then peaks at 0.121|δ|B/a_InP = 0.39 % × |δ|. It equals the 0.028 % residual when δ ≈ 0.07, that is, when the anions are only about 7.5 % faster. If the rates differ by a factor of two, the full calculation gives extremes of +0.26 % and −0.29 %. Thus near-preservation of the match depends on nearly equal rates; it does not follow merely from both sublattices being mobile. In the opposite limit, D_V/D_III → 0, the anion step stays sharp and case (a) returns.

**Unequal materials and thin layers**

The equal division of case (a) between the two sides came from D_A = D_P. If Ga diffuses ten times faster in the phosphide, with k = 1, equation (3) gives g_A = g_P = 1/(1+√10) = 0.24. The interface mismatches become +2.44 % and −0.80 %. Their difference hardly changes. To see why, subtract the two values in (4) at common g and use A x₀ = B + C x₀:

f_A − f_P = (B + C x₀g)/a_InP.

The term containing g is small because C is small. Unequal diffusivities mainly move the mismatch from one side to the other.

A layer of finite width w, occupying −w < z < 0 with InP on both sides, has a second edge. For equal D and k = 1, superposing the two edges gives

g = ½{erfc(z/ℓ) − erfc[(z+w)/ℓ]},

which is ½ erf(w/ℓ) at z = 0. The thick-layer result holds for w ≫ ℓ. For w ≪ ℓ, g tends to zero: in case (a) the well approaches InAs, and its mismatch approaches B/a_InP = 3.2 %.

**Strain and chemical preference**

Case (a) with k = 1 ignores the energy of the strain it produces. Suppose that the layers remain coherent with InP on a (001) plane. For equal in-plane strains ε and normal strain ε⊥, the cubic elastic energy density is

W = (C₁₁+C₁₂)ε² + 2C₁₂εε⊥ + ½C₁₁ε⊥².

The normal direction is free of stress, so ∂W/∂ε⊥ = 0 and ε⊥ = −2C₁₂ε/C₁₁. Substitution gives

W = Mε², M = C₁₁ + C₁₂ − 2C₁₂²/C₁₁.

Using rough InP values C₁₁ = 101 GPa and C₁₂ = 56 GPa on both sides, M = 94.9 GPa. To leading order ε = −f. With the volume per cation Ω = a_InP³/4, the elastic energy per cation is MΩf², where MΩ = 29.95 eV.

For ideal mixing, the free energy of replacing In by Ga contains kT ln[x/(1−x)] plus the elastic part 2MΩf ∂f/∂x. (Here kT is the thermal energy, not the partition coefficient multiplied by T.) Equal diffusivities imply x_A + x_P = x₀, so

arsenide: f = (A−C)x_P/a_InP, ∂f/∂x = −(A−C)/a_InP;
phosphide: f = −A x_P/a_InP, ∂f/∂x = −A/a_InP.

Let E be an additional chemical energy for moving Ga into the phosphide in exchange for In. Equality of the exchange potentials gives

kT{ln[x_P/(1−x_P)] − ln[x_A/(1−x_A)]} + 2MΩ[A² + (A−C)²]x_P/a_InP² + E = 0.

The elastic term is positive, so strain opposes the entry of Ga into the phosphide. At 973 K, kT = 0.0838 eV. For E = 0 the solution is k = 0.45, and the interface mismatches fall to +1.00 % and −1.04 %. Assumed values E = −0.1 eV and +0.1 eV give k = 0.81 and 0.24; the phosphide mismatch is then −1.49 % and −0.64 %. These energies are trial values that show the sensitivity, not data for this interface.

Strain also alters diffusion inside each layer. If the mobility factor is proportional to x(1−x), the elastic potential multiplies the ideal diffusivity by

1 + x(1−x) 2MΩ(∂f/∂x)²/kT.

At x = x₀/2 this factor is 1.61 in the arsenide and 1.65 in the phosphide. The partition estimate leaves it out. The two factors are similar only because they are evaluated at the same composition: in the unmixed arsenide, where x = x₀, the factor is about 1.85, and in pure InP it is 1. It can therefore change both the width and the division between the sides. Solving the diffusion with this factor included gives, for E = 0, k ≈ 0.46 and interface mismatches of about +0.9 % and −1.1 % in place of +1.00 % and −1.04 %. All of these values assume ideal mixing. InGaAs and InGaP have a positive mixing energy ωx(1−x), with ω roughly 0.13 and 0.15 eV. It adds −2ωx(1−x)/kT to the factor, which returns it to within about 0.1 of 1, and it lowers k to about 0.26 and the interface mismatches to about +0.6 % and −0.7 %.

**Reading the result for real structures**

Wells a few nanometres thick and anneals near 900 to 1000 K are a relevant setting for InGaAs/InP intermixing. Such wells need not be thick compared with ℓ, and the finite-layer formula should then replace the thick-layer values. For w = 3 nm and the worked anneal it gives g = 0.37 at the interface, so case (a) without partition has about +2.0 % in the well and −1.2 % in the InP beside it. The chosen D is a rough value; real diffusivities vary strongly with point defects and doping. In the simplest model D sets the width, not the interface mismatch. The assumption of no Ga partition is the more serious one for case (a): with ideal mixing, coherency strain moves the estimate from about 1.6 % to about 1.0 %; rough non-ideal mixing energies lower it to about 0.7 %, and chemical preference can raise or lower it again. Unequal sublattice rates are the corresponding danger for case (b), where a factor of two raises 0.03 % to nearly 0.3 % if strain does not affect the diffusion. In a coherent structure the elastic energy opposes this mismatch too and makes it smaller.

The small residual in (b) also deserves few digits. It is a change of only −0.000165 nm in a, so a departure from Vegard's law of that size would rival it. Errors of ±0.0001 nm in each binary constant, with x₀ rematched each time, spread it from −0.020 % to −0.036 %. The unmixed layer itself is mismatched at 973 K: f is about +0.03 % with the rough expansion coefficients used here and +0.05 to +0.07 % with other common values, as large as the residual or larger. The sign and exact size of the mismatch in case (b) are therefore not design data, whereas the cation-only mismatch stays well above 0.03 % in each of the partition cases calculated above. Those cases do not test (b) itself. There a chemical preference of Ga for As or P acts differently on the two composition profiles, and it creates mismatch even when the ideal diffusivities are equal: with an energy E x(1−y) per site pair and trial values E = ±0.1 eV the peak magnitude is about 0.11 to 0.18 %, several times the Vegard residual. The inputs and remaining values are in the numerical output.

Table of computed values

```
INPUTS (rough typical values)
GaAs: a = 0.56533 nm, expansion = 5.7e-06 1/K
GaP: a = 0.54505 nm, expansion = 4.7e-06 1/K
InAs: a = 0.60583 nm, expansion = 4.5e-06 1/K
InP: a = 0.58697 nm, expansion = 4.6e-06 1/K
C11, C12 = 101, 56 GPa
anneal, reference temperature = 973, 300 K
D = 1.0e-17 cm2/s; time = 3600 s
MATCH AND MAIN RESULTS
A, B, C = 0.04192, 0.01886, 0.00142 nm
matched Ga fraction x0 = 0.4657
diffusion length 2 sqrt(Dt) = 3.79 nm
III only, arsenide side f = +1.607 %
III only, phosphide side f = -1.663 %
III only, jump (arsenide - phosphide) = 3.269 %
both equal, extreme f = -0.0282 %
both equal, extreme change of a = -0.000165 nm
ratio of largest magnitudes 2A/C = 59.0
same ratio from simulated diffusion = 59.1
worst interface error / (B/2a_InP) = 1.6e-04
PROFILES: z (nm), g, f III only (%), f both (%)
-4.0  0.9320  +0.219  -0.0071
-2.0  0.7720  +0.733  -0.0198
-1.0  0.6453  +1.140  -0.0258
+1.0  0.3547  -1.180  -0.0258
+2.0  0.2280  -0.758  -0.0198
+4.0  0.0680  -0.226  -0.0071
UNEQUAL RATES: D_V/D_III, max f (%), min f (%)
0.5  +0.2564  -0.2872
0.9  +0.0287  -0.0587
1.1  +0.0249  -0.0550
2.0  +0.2564  -0.2872
peak profile difference per unit ln(rate ratio) = 0.1210
rate excess giving the residual = 7.5 %
NEGLECTED EFFECTS
both equal, binary constants +/-0.0001 nm: -0.0359 to -0.0203 %
anneal temperature, initial layer f = +0.0294 %
anneal temperature, both at g=1/2 f = -0.0218 %
anneal, III only, two sides f = +1.618, -1.661 %
D_P/D_A=10, III only, two sides f = +2.441, -0.799 %
biaxial energy modulus M = 94.9 GPa
M times cation volume = 29.95 eV; kT = 0.0838 eV
exchange energy (eV), k, f arsenide (%), f phosphide (%)
-0.1  0.810  +1.438  -1.488
+0.0  0.453  +1.001  -1.036
+0.1  0.237  +0.615  -0.636
elastic diffusion factor at x0/2, As and P side = 1.61, 1.65
```
